Density of states of a hard-wall film compared with the bulk

**Question**

Electrons of one isotropic parabolic band, mass m, fill a film of thickness L between impenetrable walls at z = 0 and z = L. The potential inside is flat and the film is very large in its plane. Energy E is measured from the bulk band edge. Densities of states include both spin directions and are given per unit volume; the film's volume is its area times L.

(a) Find the subband edges and the density of states g_film(E).

(b) Find the bulk density of states g_bulk(E) of the same band and express it through the step height and the lowest edge found in (a).

(c) At which positive energies do the two graphs meet, and which is higher elsewhere? State which value the film's density is given at a jump. Find how the difference varies along a step, and its mean over a step.

(d) What happens at fixed energy when the film is made very thick, and when it is made very thin?

(e) Evaluate the results for a 20 nm GaAs film with m = 0.067 m_e, at the edges and at E = 100 meV. Compare with a 40 nm film just below the second edge of the 20 nm film.

(f) Which of your conclusions survive in a real GaAs film between AlGaAs barriers?

**Model answers**

**(a) The film**

The wave function is a plane wave in the plane times φ(z), with φ(0) = φ(L) = 0. The first condition selects φ = sin(k_z z). The second requires k_z L = nπ. The value n = 0 gives φ = 0, which is no state, and −n gives the same function as n apart from its sign. Hence n = 1, 2, 3, ..., and the subband edges are

E_n = ħ²(nπ/L)²/(2m) = n²E_1, E_1 = ħ²π²/(2mL²).

For the motion in the plane, take a periodic square of side W. The allowed wave vectors form a grid with one point per area (2π/W)². In subband n, the states below energy E fill a disc of radius k∥, where ħ²k∥²/(2m) = E − E_n. With two spins their number per unit area is

(1/W²) · 2 · πk∥² / (2π/W)² = k∥²/(2π) = m(E − E_n)/(πħ²).

The derivative with respect to E is m/(πħ²). It depends neither on E nor on n, so every open subband contributes equally. Dividing by L gives the contribution per volume,

g_s = m/(πħ²L).

A subband is open when n² ≤ E/E_1. The number of such n is the largest integer not exceeding √(E/E_1), written floor(√(E/E_1)). Therefore

g_film(E) = g_s floor(√(E/E_1)).

**(b) The bulk**

In a large periodic cube there is one wave vector per volume (2π)³/V. The states below E fill a sphere of radius k = √(2mE)/ħ, so their number per volume is

2 · (4πk³/3)/(2π)³ = k³/(3π²).

From E = ħ²k²/(2m) follows dk/dE = m/(ħ²k), and

g_bulk = (k²/π²) · m/(ħ²k) = mk/(π²ħ²).

Division by the step height gives

g_bulk/g_s = [mk/(π²ħ²)] · [πħ²L/m] = kL/π.

Since (kL/π)² = 2mEL²/(π²ħ²) = E/E_1,

g_bulk(E) = g_s √(E/E_1).

**(c) Comparison**

Put x = √(E/E_1). The film has g_s floor(x) and the bulk has g_s x. By the definition of floor,

floor(x) ≤ x < floor(x) + 1,

with equality on the left if and only if x is an integer. For E > 0 the graphs therefore meet at E = n²E_1, the subband edges, and at every other positive energy the film lies below the bulk.

This uses the upper value at each jump, the limit reached from higher energies. Just below edge n the film has n − 1 steps while the bulk curve approaches n. The meeting point is thus the upper end of the vertical riser, where the flat tread begins. The rest of the tread lies below the curve. The graphs meet at a corner and are not tangent: the tread is flat, whereas the bulk curve, in units of g_s, has slope dx/dE = 1/(2nE_1) there.

The reason can be read in k-space. The bulk density is proportional to the length k, measured in units of the spacing π/L. The film counts the planes k_z = π/L, 2π/L, ... up to k, which amounts to counting whole units of the same length.

On the tread between E_n and E_(n+1), the deficit g_bulk − g_film = g_s(x − n) grows from zero towards g_s. For its energy average, use E = E_1x², so dE = 2E_1x dx, and the width of the tread is E_1[(n+1)² − n²] = E_1(2n + 1). In units of g_s the mean deficit is

[∫ 2x(x − n) dx]/(2n + 1), with x from n to n + 1.

The two parts of the integral are

∫ 2x² dx = (2/3)[(n+1)³ − n³] = 2n² + 2n + 2/3,

∫ 2nx dx = n[(n+1)² − n²] = 2n² + n.

Their difference is n + 2/3, so

mean deficit = g_s (n + 2/3)/(2n + 1).

It is 5g_s/9 on the first tread and tends to g_s/2 for large n. Multiplied by L, this limit is m/(2πħ²) per unit area, independent of thickness. At high energy the average loss of states is therefore a surface effect, equal to half the contribution of one subband.

**(d) Thick and thin films**

Since floor(x) > x − 1, for x > 1

1 − 1/x < g_film/g_bulk ≤ 1.

At fixed E, x = kL/π grows in proportion to L. The ratio tends to 1, and the deficit stays below g_s, a bound that falls as 1/L. The steps become lower and closer together, and the staircase approaches the bulk curve from below.

In the opposite limit E_1 grows as 1/L². Once E_1 exceeds E, the film has no states at that energy, while the bulk density is still positive.

**(e) The 20 nm film**

With ħ²/(2m) = 0.5687 eV nm²,

E_1 = 0.5687 × (π/20)² eV = 14.03 meV.

The next edges are 4, 9 and 16 times higher: 56.1, 126.3 and 224.5 meV. Because m/ħ² = 1/(2 × 0.5687 eV nm²), one subband contributes

m/(πħ²) = 1/(2π × 0.5687) per eV nm² = 2.80 × 10¹³ /(eV cm²).

Division by L = 2.0 × 10⁻⁶ cm gives g_s = 1.40 × 10¹⁹ /(eV cm³).

At 100 meV, x = √(100/14.03) = 2.670. Two subbands are open, so

g_film = 2g_s = 2.80 × 10¹⁹ /(eV cm³),

g_bulk = 2.670g_s = 3.74 × 10¹⁹ /(eV cm³).

The film lies 25% below the bulk value.

The formulas can be tested by counting plane-wave states in energy windows 1 meV wide, using a large periodic square for the film's plane and a large periodic cube for the bulk. At 100 meV the counts give 1.999g_s and 2.672g_s. For the edges, the film's window starts at the edge and the bulk window is centred on it:

- edge 1: film 1.000, bulk 1.000
- edge 2: film 2.000, bulk 1.998
- edge 3: film 2.999, bulk 3.005
- edge 4: film 4.001, bulk 3.999

All values are in units of g_s. In windows just below these edges the film gives 0.000, 1.000, 2.000 and 3.000, one step less.

Now hold the energy just below 56.1 meV and double the thickness. For 20 nm, x is just below 2 and the film/bulk ratio is 1/2. For 40 nm, x is just below 4 and the ratio is 3/4. The counts give 0.503 and 0.754. Most of the small excess arises because the window lies wholly below the edge. At its centre, 0.5 meV below the edge, the bulk density is smaller than at the edge by the factor √(1 − 0.5/56.1) = 0.9955, which alone raises the ratios to 0.502 and 0.753.

**(f) A real GaAs film**

A 20 nm GaAs layer between AlGaAs barriers is an ordinary quantum well. The material values used here are rough. The impenetrable wall is examined first, because giving it up can reverse the order of the two densities. Take a barrier V = 0.25 eV and, for simplicity, the same mass on both sides. Inside the well φ is a cosine or sine about the centre; outside it decays as exp(−κ|z|), with z now measured from the centre. Let k be the wave number across the film and k_0 = √(2mV)/ħ, so that k² + κ² = k_0². Continuity of φ and φ′ at the wall gives

even states: tan(kL/2) = κ/k,

odd states: tan(kL/2) = −k/κ.

Since arctan(κ/k) = π/2 − arcsin(k/k_0) and arctan(k/κ) = arcsin(k/k_0), both cases combine into

kL = nπ − 2 arcsin(k/k_0).

Each edge is therefore lower than for hard walls. At the lowered edge the film, still divided by L, has n steps, while the bulk has kL/π = n − (2/π) arcsin(k/k_0), which is less than n. At each edge the staircase now rises above the bulk curve. It falls below the curve again before the next edge: since (2/π) arcsin(k/k_0) is less than 1, just below edge n + 1 the film has n steps and the bulk has more than n. The first three edges fall to 10.6, 42.0 and 93.5 meV, and the excesses there are 0.13, 0.27 and 0.42g_s. At 100 meV three subbands are open instead of two: the film changes from 25% below the bulk to 12% above it. The result of (c) thus belongs to hard walls. The heavier mass in the barrier is not included in these figures.

Nonparabolicity is less harmful. Let E(1 + αE) = ħ²k²/(2m), with α = 0.6 /eV, and keep k_z = nπ/L. The state counts of film and bulk are the earlier functions with E replaced by E(1 + αE). Differentiation multiplies both densities by the same factor 1 + 2αE, so they still meet at the edges. The third edge moves from 126.3 to 117.9 meV, where the factor is 1.142; the counted film/bulk ratio there is 0.999. The exact meeting needs an isotropic band. The real GaAs band is slightly warped, and an anisotropic fourth-order term of about the size of α puts the film roughly 0.5 to 1.5% above the bulk at the first three edges.

Scattering rounds the corners. A mobility μ = 8000 cm²/(V s) gives τ = μm/e = 0.305 ps. If this transport time is taken as the lifetime of a state, each riser acquires a Lorentzian half width ħ/(2τ) = 1.08 meV. At the second hard-wall edge the film then has about 1.5g_s instead of 2g_s. Between the second and third edges it comes no closer to the unbroadened bulk curve than about 0.15g_s.

Charge bends the flat potential. For a uniform electron density with sheet value n_s, no other charge inside the film and a symmetric field, the field at distance z from the centre is en_s z/(εL) in magnitude. Integration to z = L/2 gives a potential-energy change e²n_sL/(8ε), which is 3.5 meV for n_s = 10¹¹ /cm² and a relative permittivity of about 13. At ten times this density it would be 35 meV. Because the electrons repel each other, their potential energy is then lower at the walls than at the centre by this amount. In hard-wall state n the mean of (2z/L)² is 1/3 − 2/(n²π²), so to first order the spacing of the first two edges shrinks by 3/(2π²) of the bending, from 42.1 to about 36.8 meV. This is an estimate for a uniform density. The true density vanishes at hard walls and peaks at the centre, which strengthens the effect: solved self-consistently, the bending is about 45 meV and the spacing about 34 to 35 meV. The shift of a single edge also depends on whether energy is measured from the potential at the centre or at the walls, while the spacing does not.

Temperature leaves the model's density of states unchanged but spreads the electrons over more than one step. With a = E_1/(k_BT), Boltzmann filling and equal Fermi levels, integration of the two densities gives

n_film/n_bulk = [Σ exp(−an²)] / [½√(π/a)], summed over n = 1, 2, ...

For hard walls at 300 K, where k_BT = 25.85 meV, the ratio is 0.584. With the finite barrier, an² is replaced by the lowered edges divided by k_BT, and the ratio rises to about 0.74. At n_s = 10¹¹ /cm² the Boltzmann occupation of the lowest hard-wall state is 0.1143; the Fermi function at the same Fermi level gives 0.1143/1.1143 = 0.103, so the approximation is fair but not precise.

Finally, the L valleys of GaAs lie roughly 290 meV above the band edge. Four hard-wall edges lie below them; at higher energies a single band no longer gives the total density of states. With the barrier of 0.25 eV assumed above, the picture of a closed film ends even earlier. States of the bound subbands stay confined even when their in-plane energy lifts the total above the barrier, but above 0.25 eV they are joined by states whose motion across the film is no longer confined. The computed values are collected in the numerical output.

Numbers as computed

```
Band mass: 0.067 m_e; film thickness: 20 nm
hbar^2/(2m): 0.5687 eV nm^2
Lowest edge E1: 14.03 meV
One subband per area: 2.799e+13 1/(eV cm^2)
Step height g_step: 1.399e+19 1/(eV cm^3)
Counted densities of states, in units of g_step:
 edge 1: 14.0 meV; film just below 0.000, film at edge 1.000, bulk 1.000
 edge 2: 56.1 meV; film just below 1.000, film at edge 2.000, bulk 1.998
 edge 3: 126.3 meV; film just below 2.000, film at edge 2.999, bulk 3.005
 edge 4: 224.5 meV; film just below 3.000, film at edge 4.001, bulk 3.999
At 100 meV: sqrt(E/E1) = 2.670
 film counted 1.999, bulk counted 2.672 (units of g_step)
 film 2.798e+19, bulk 3.740e+19 1/(eV cm^3)
Counting window width: 1.0 meV
Film/bulk just below 56.1 meV: 20 nm film 0.503, 40 nm film 0.754
Finite barrier: 0.25 eV
 edge 1: 10.6 meV; film above bulk by 0.13 g_step
 edge 2: 42.0 meV; film above bulk by 0.27 g_step
 edge 3: 93.5 meV; film above bulk by 0.42 g_step
Nonparabolicity alpha: 0.6 1/eV
 edge 3 moves to 117.9 meV; step grows by factor 1.142
 counted film/bulk at that edge: 0.999
Mobility: 8000 cm^2/(V s); scattering time: 0.305 ps
 broadening half width hbar/(2 tau): 1.08 meV
 broadened staircase at edge 2: 1.505 g_step
 smallest gap to bulk between edges 2 and 3: 0.148 g_step, at 60.5 meV
Sheet density: 1.0e+11 1/cm^2; permittivity: 12.9
 band bending centre to wall: 3.51 meV
Temperature: 300 K; kT: 25.85 meV
 film/bulk electron density at equal Fermi level: 0.584
 occupation of lowest film state: 0.114
L valleys at 290 meV; hard-wall edges below them: 4
```
